# How contact resistance lowers the figure of merit of a thermoelectric leg: a program that tests the result

```python
"""
Result under test: equal electrical contacts at both ends of a thermoelectric
leg reduce its figure of merit by the factor 1/(1 + 2*rho_c/(rho*L)).
For L = 10 um, rho = 0.001 ohm cm, rho_c = 1e-6 ohm cm2 this factor is 1/3.

Symbols (SI inside the program):
  L length, rho resistivity, rho_c specific contact resistance,
  S Seebeck coefficient, kappa thermal conductivity, j current density,
  Z = S^2/(rho*kappa), T_hot and T_cold end temperatures.
The independent side is a chain of cells obeying energy conservation at each
node; the best current is found by numerical search, without using Z.
The cold end is on the left. Positive j pumps heat from left to right.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

L = 10e-6
rho = 1e-3 * 1e-2
rho_c = 1e-6 * 1e-4
S = 200e-6
kappa = 1.2
T_hot = 300.0
CELLS = 100
TINY = 1e-5 * L / kappa      # nearly perfect thermal contact


def chain(j, cold_c, hot_c, t_hot=T_hot, t_cold=None, r_bound=TINY,
          r_sub=TINY, k_leg=kappa, s_linear=False):
    """Return node temperatures and heat fluxes (+x) at both outer ends.

    Segments: cold contact, leg cells, hot contact, substrate.
    t_cold=None means a thermally insulated cold end.
    """
    r = np.concatenate(([cold_c], np.full(CELLS, rho * L / CELLS),
                        [hot_c, 0.0]))
    g = np.concatenate(([1 / r_bound], np.full(CELLS, k_leg * CELLS / L),
                        [1 / r_bound, 1 / r_sub]))
    s = np.zeros(CELLS + 3)
    s[1:CELLS + 1] = S
    nodes = CELLS + 4
    temp = np.full(nodes, t_hot)
    for _ in range(400):
        if s_linear:
            mean = 0.5 * (temp[1:CELLS + 1] + temp[2:CELLS + 2])
            s[1:CELLS + 1] = S * mean / T_hot
        band = np.zeros((3, nodes))
        rhs = np.zeros(nodes)
        band[1, 1:-1] = g[:-1] + g[1:] + j * (s[1:] - s[:-1])
        band[2, :-2] = -g[:-1]
        band[0, 2:] = -g[1:]
        rhs[1:-1] = 0.5 * j**2 * (r[:-1] + r[1:])
        if t_cold is None:
            band[1, 0] = g[0] + j * s[0]
            band[0, 1] = -g[0]
            rhs[0] = 0.5 * j**2 * r[0]
        else:
            band[1, 0] = 1.0
            rhs[0] = t_cold
        band[1, -1] = 1.0
        rhs[-1] = t_hot
        new = solve_banded((1, 1), band, rhs)
        change = np.max(np.abs(new - temp))
        temp = 0.5 * (new + temp) if s_linear else new
        if not s_linear or change < 1e-7:
            break
    else:
        raise AssertionError("temperature iteration did not converge")
    q_left = g[0] * (temp[0] - temp[1]) - 0.5 * j**2 * r[0]
    q_right = g[-1] * (temp[-2] - temp[-1]) + 0.5 * j**2 * r[-1]
    return temp, q_left, q_right


def best_cooling(cold_c, hot_c, **options):
    """Largest cooling below T_hot and its current density, by search."""
    low, high = 1e6, 7e8
    found = minimize_scalar(
        lambda j: chain(j, cold_c, hot_c, **options)[0][0],
        bounds=(low, high), method="bounded", options={"xatol": 1e3})
    assert found.success and 1.05 * low < found.x < 0.98 * high
    return T_hot - found.fun, found.x


def span_formula(z):
    t_cold = (np.sqrt(1 + 2 * z * T_hot) - 1) / z
    return T_hot - t_cold


# Derived formulas
Z = S**2 / (rho * kappa)
factor = 1 / (1 + 2 * rho_c / (rho * L))
Z_eff = Z * factor
r_total = rho * L + 2 * rho_c
span_bare = span_formula(Z)
span_eff = span_formula(Z_eff)
j_eff = S * (T_hot - span_eff) / r_total

# Cooler: chain against formulas
num_bare, jn_bare = best_cooling(0.0, 0.0)
num_eff, jn_eff = best_cooling(rho_c, rho_c)
z_num_bare = 2 * num_bare / (T_hot - num_bare)**2
z_num_eff = 2 * num_eff / (T_hot - num_eff)**2
loss_num = z_num_bare / z_num_eff
assert abs(num_bare - span_bare) < 0.01
assert abs(num_eff - span_eff) < 0.01
assert abs(jn_eff / j_eff - 1) < 2e-3
assert abs(loss_num - 3) < 3e-3
assert abs(1 / factor - 3) < 1e-12

# A different contact value, so that the law is tested away from one point
other_c = 0.35 * rho_c
num_other, _ = best_cooling(other_c, other_c)
assert abs(num_other - span_formula(Z / (1 + 2 * other_c / (rho * L)))) < 0.01

# Unequal contacts with the same total resistance
num_cold, _ = best_cooling(2 * rho_c, 0.0)
num_hot, _ = best_cooling(0.0, 2 * rho_c)
z_cold = Z / (1 + 4 * rho_c / (rho * L))
assert abs(num_cold - span_formula(z_cold)) < 0.01
assert abs(num_hot - span_bare) < 0.02

# Generator: search for best efficiency against the standard formula
G_HOT, G_COLD = 320.0, 300.0


def best_efficiency(contact):
    j_short = S * (G_HOT - G_COLD) / (rho * L + 2 * contact)

    def negative_efficiency(size):
        _, q_l, q_r = chain(-size, contact, contact,
                            t_hot=G_HOT, t_cold=G_COLD)
        return -(1 - q_l / q_r)
    found = minimize_scalar(negative_efficiency, bounds=(0, j_short),
                            method="bounded", options={"xatol": 1e2})
    return -found.fun


def efficiency_formula(z):
    root = np.sqrt(1 + z * 0.5 * (G_HOT + G_COLD))
    return (1 - G_COLD / G_HOT) * (root - 1) / (root + G_COLD / G_HOT)


eta_bare, eta_eff = best_efficiency(0.0), best_efficiency(rho_c)
assert abs(eta_bare / efficiency_formula(Z) - 1) < 1e-3
assert abs(eta_eff / efficiency_formula(Z_eff) - 1) < 1e-3

# Design rule for keeping 90 percent, checked with the chain
keep = 0.90
L_keep = 2 * (rho_c / rho) * keep / (1 - keep)
c_keep = rho * L * (1 - keep) / (2 * keep)
num_keep, _ = best_cooling(c_keep, c_keep)
z_keep = 2 * num_keep / (T_hot - num_keep)**2
assert abs(z_keep / z_num_bare - keep) < 1e-3

# Effects left out, with rough round inputs
r_boundary = 1e-7            # m2 K/W
side = 20e-6                 # edge of the square leg
cu_rho, cu_thick = 1.7e-8, 2e-6
k_air, k_oxide, k_si, si_thick = 0.026, 1.4, 150.0, 500e-6
lead = cu_rho / cu_thick * side**2       # one square of copper at each end
# Only the electrical resistance of the leads is counted. The cold lead conducts
# heat about 16 times as well as the leg; with its far end at 300 K the span
# would fall to about 3 K.
r_dense = si_thick / k_si
r_single = side**2 / (4 * k_si * side / np.sqrt(np.pi))
lin_bare, _ = best_cooling(0.0, 0.0, s_linear=True)
lin_eff, _ = best_cooling(rho_c, rho_c, s_linear=True)
with_bound, _ = best_cooling(rho_c, rho_c, r_bound=r_boundary)
with_lead, _ = best_cooling(rho_c + lead, rho_c + lead)
with_air, _ = best_cooling(rho_c, rho_c, k_leg=kappa + k_air)
with_oxide, _ = best_cooling(rho_c, rho_c, k_leg=kappa + k_oxide)
with_single, _ = best_cooling(rho_c, rho_c, r_sub=r_single)
with_dense, _ = best_cooling(rho_c, rho_c, r_sub=r_dense)
heat_out = chain(jn_eff, rho_c, rho_c)[2]
lorenz = np.pi**2 / 3 * (k_B / q_e)**2
r_electron = rho_c / (lorenz * T_hot)

print(f"leg length: {L*1e6:.0f} um")
print(f"leg resistivity: {rho*1e2:.3f} ohm cm")
print(f"each contact: {rho_c*1e10:.2f} uohm cm2")
print(f"leg resistance x area: {rho*L*1e10:.2f} uohm cm2")
print(f"total resistance x area: {r_total*1e10:.2f} uohm cm2")
print(f"Z_eff/Z, formula: {factor:.4f}")
print(f"Z/Z_eff, from chain: {loss_num:.4f}")
print(f"Seebeck coefficient: {S*1e6:.0f} uV/K")
print(f"thermal conductivity: {kappa:.2f} W/(m K)")
print(f"hot side: {T_hot:.0f} K")
print(f"ZT at 300 K, no contacts: {Z*T_hot:.3f}")
print(f"ZT at 300 K, with contacts: {Z_eff*T_hot:.3f}")
print(f"max cooling, no contacts, formula: {span_bare:.2f} K")
print(f"max cooling, no contacts, chain: {num_bare:.2f} K")
print(f"max cooling, contacts, formula: {span_eff:.2f} K")
print(f"max cooling, contacts, chain: {num_eff:.2f} K")
print(f"ratio of cooling spans: {span_bare/span_eff:.2f}")
print(f"cold end with contacts: {T_hot-span_eff:.2f} K")
print(f"best current density, contacts: {j_eff*1e-4:.3e} A/cm2")
print(f"heat flux at hot side: {heat_out*1e-4:.0f} W/cm2")
print(f"both contacts' resistance at cold end: {num_cold:.2f} K")
print(f"both contacts' resistance at hot end: {num_hot:.2f} K")
print(f"cooling Z loss, all at cold end: {Z/z_cold:.2f}")
print(f"generator ends: {G_HOT:.0f} K and {G_COLD:.0f} K")
print(f"best efficiency, no contacts: {100*eta_bare:.3f} %")
print(f"best efficiency, contacts: {100*eta_eff:.3f} %")
print(f"contact length rho_c/rho: {rho_c/rho*1e6:.1f} um")
print(f"leg length to keep 90 % of Z: {L_keep*1e6:.0f} um")
print(f"contact to keep 90 % at 10 um: {c_keep*1e10:.4f} uohm cm2")
print("Neglected effects: max cooling with contacts")
print(f"S proportional to T: {lin_eff:.2f} K")
print(f"S proportional to T, no contacts: {lin_bare:.2f} K")
print(f"boundary resistance input: {r_boundary:.1e} m2 K/W")
print(f"with thermal boundaries, Peltier heat at leg faces: {with_bound:.2f} K")
print(f"square leg edge: {side*1e6:.0f} um")
print(f"copper: {cu_rho*1e8:.1f} uohm cm, {cu_thick*1e6:.0f} um thick")
print(f"copper lead, each end: {lead*1e10:.3f} uohm cm2")
print(f"with copper leads, electrical resistance only: {with_lead:.2f} K")
print(f"air, oxide conductivity: {k_air:.3f}, {k_oxide:.1f} W/(m K)")
print(f"equal area of air beside leg: {with_air:.2f} K")
print(f"equal area of oxide beside leg: {with_oxide:.2f} K")
print(f"silicon: {k_si:.0f} W/(m K), {si_thick*1e6:.0f} um thick")
print(f"isolated leg on silicon: {with_single:.2f} K")
print(f"dense array on silicon: {with_dense:.2f} K")
print(f"voltage across one contact: {j_eff*rho_c*1e3:.1f} mV")
print(f"kT/e at 300 K: {k_B*T_hot/q_e*1e3:.1f} mV")
print(f"leg thermal resistance: {L/kappa:.2e} m2 K/W")
print(f"contact, electrons alone, metal Lorenz number: {r_electron:.2e} m2 K/W")
print("every check passed")
```

Output:

```
leg length: 10 um
leg resistivity: 0.001 ohm cm
each contact: 1.00 uohm cm2
leg resistance x area: 1.00 uohm cm2
total resistance x area: 3.00 uohm cm2
Z_eff/Z, formula: 0.3333
Z/Z_eff, from chain: 3.0000
Seebeck coefficient: 200 uV/K
thermal conductivity: 1.20 W/(m K)
hot side: 300 K
ZT at 300 K, no contacts: 1.000
ZT at 300 K, with contacts: 0.333
max cooling, no contacts, formula: 80.38 K
max cooling, no contacts, chain: 80.38 K
max cooling, contacts, formula: 38.10 K
max cooling, contacts, chain: 38.10 K
ratio of cooling spans: 2.11
cold end with contacts: 261.90 K
best current density, contacts: 1.746e+04 A/cm2
heat flux at hot side: 1048 W/cm2
both contacts' resistance at cold end: 25.18 K
both contacts' resistance at hot end: 80.38 K
cooling Z loss, all at cold end: 5.00
generator ends: 320 K and 300 K
best efficiency, no contacts: 1.126 %
best efficiency, contacts: 0.475 %
contact length rho_c/rho: 10.0 um
leg length to keep 90 % of Z: 180 um
contact to keep 90 % at 10 um: 0.0556 uohm cm2
Neglected effects: max cooling with contacts
S proportional to T: 35.07 K
S proportional to T, no contacts: 73.62 K
boundary resistance input: 1.0e-07 m2 K/W
with thermal boundaries, Peltier heat at leg faces: 37.28 K
square leg edge: 20 um
copper: 1.7 uohm cm, 2 um thick
copper lead, each end: 0.034 uohm cm2
with copper leads, electrical resistance only: 37.45 K
air, oxide conductivity: 0.026, 1.4 W/(m K)
equal area of air beside leg: 37.47 K
equal area of oxide beside leg: 20.09 K
silicon: 150 W/(m K), 500 um thick
isolated leg on silicon: 37.63 K
dense array on silicon: 21.68 K
voltage across one contact: 17.5 mV
kT/e at 300 K: 25.9 mV
leg thermal resistance: 8.33e-06 m2 K/W
contact, electrons alone, metal Lorenz number: 1.36e-05 m2 K/W
every check passed
```
